**Bailar and Rây–Dutt twists of M(AB)3 by complete enumeration**

The program builds all 64 arrangements of three identical AB chelates on cis edges of an octahedron and sorts them by rigid rotations into *fac*-Δ, *fac*-Λ, *mer*-Δ and *mer*-Λ. It asserts that each arrangement has one allowed Bailar twist, which gives the mirror-image isomer and keeps *fac* or *mer*, and three Rây–Dutt twists, which also reverse the hand. The output shows no Bailar route between *fac* and *mer*, but 48 Rây–Dutt routes in each direction. Along the continuous twist, δ is the azimuth of a chelate's lower donor minus that of its upper donor, h and r are the height and radius of a donor face, and the handedness measure V is asserted to equal 6hr² sin δ. The full 64-state rate matrix is propagated with a matrix exponential and compared with the closed decay laws for the Δ excess and the *fac* fraction. For the chosen barriers at 420 K, the Δ excess has a decay time of 0.22 ms and the *fac* fraction a relaxation time of 28.5 ms. The last lines size Jahn–Teller elongation, a *fac*/*mer* energy difference, barrier error, tunnelling and the opening of a chelate arm.

## Verification by program

```python
"""Bailar twist of an octahedral tris-chelate M(AB)3.

Result under test: turning one face by 120 degrees about the axis whose two
faces are joined by all three chelates gives the mirror-image isomer and keeps
fac as fac and mer as mer. The same turn about any other threefold axis
(Ray-Dutt twist) also inverts handedness but can exchange fac and mer.

Symbols: sites 0..5 are +x,+y,+z,-x,-y,-z; a configuration is a set of
(site of A, site of B) pairs, one per chelate. Delta is the right-handed screw.
delta = azimuth of lower donor minus azimuth of upper donor of one chelate;
h, r = height and radius of a donor face; R = metal-donor distance.
V = (d1 x d2).(m2-m1) for chelate directions d and midpoints m.
"""
from collections import Counter
from itertools import combinations, permutations, product
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.spatial.transform import Rotation

SITES = np.vstack([np.eye(3), -np.eye(3)])
AXES = [np.array(a, float) for a in
        [(1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1)]]


def site_at(vector):
    return int(np.argmax(SITES @ vector))


def face_turn(axis, sense):
    """Donor permutation: turn only the face on the positive side of axis."""
    rot = Rotation.from_rotvec(
        sense * 2 * np.pi / 3 * axis / np.linalg.norm(axis)).as_matrix()
    return [site_at(rot @ SITES[i]) if SITES[i] @ axis > 0 else i
            for i in range(6)]


def move(config, perm):
    return frozenset((perm[a], perm[b]) for a, b in config)


def trans_chelates(config):
    return sum((a - b) % 3 == 0 for a, b in config)


def is_fac(config):
    """Definition: no two A donors are trans to each other."""
    return all((p[0] - q[0]) % 3 != 0 for p, q in combinations(config, 2))


def skew_volumes(config, points):
    """V for every pair of chelates, directions chosen with d1.d2 > 0."""
    values = []
    for (a, b), (c, d) in combinations(config, 2):
        d1, d2 = points[a] - points[b], points[c] - points[d]
        gap = (points[c] + points[d] - points[a] - points[b]) / 2
        values.append(np.cross(d1, d2) @ gap * np.sign(d1 @ d2))
    return np.array(values)


def hand(config, points=SITES):
    """+1 for Delta (right-handed screw), -1 for Lambda."""
    signs = -np.sign(skew_volumes(config, points))
    assert abs(signs.sum()) == 3
    return int(signs[0])


# All arrangements with three identical chelates on cis edges
configs = {frozenset([(p[0], p[1]), (p[2], p[3]), (p[4], p[5])])
           for p in permutations(range(6))}
configs = sorted((c for c in configs if trans_chelates(c) == 0), key=sorted)
index = {c: i for i, c in enumerate(configs)}
pairings = {frozenset(frozenset(p) for p in c) for c in configs}
assert len(pairings) == 8 and len(configs) == 64

# Proper rotations of the octahedron as site permutations
rotations = []
for p in permutations(range(3)):
    for s in product([1, -1], repeat=3):
        matrix = np.diag(s) @ np.eye(3)[list(p)]
        if np.linalg.det(matrix) > 0:
            rotations.append([site_at(matrix @ v) for v in SITES])
assert len(rotations) == 24


def isomer(config):
    """Same key exactly when two arrangements differ by a rigid rotation."""
    return min(tuple(sorted(move(config, g))) for g in rotations)


key = {c: isomer(c) for c in configs}
inversion = [(i + 3) % 6 for i in range(6)]
mirror_key = {c: key[move(c, inversion)] for c in configs}
orbit_sizes = Counter(key.values())
assert sorted(orbit_sizes.values()) == [8, 8, 24, 24]
labels = {}
for c in configs:
    name = ("fac" if is_fac(c) else "mer") + \
        ("-Delta" if hand(c) == 1 else "-Lambda")
    assert labels.setdefault(key[c], name) == name
assert len(set(labels.values())) == 4

# Every face turn that leaves all chelates on cis edges
routes = []
outcome = {"Bailar": Counter(), "Ray-Dutt": Counter()}
for c in configs:
    found = Counter()
    for axis in AXES:
        upper = [(SITES[a] @ axis > 0, SITES[b] @ axis > 0) for a, b in c]
        kind = "Bailar" if all(u != w for u, w in upper) else "Ray-Dutt"
        n_upper = sum(u for u, w in upper)
        if kind == "Bailar":
            assert is_fac(c) == (n_upper in (0, 3))
        for sense in (1, -1):
            new = move(c, face_turn(axis, sense))
            if trans_chelates(new):
                if kind == "Bailar":
                    assert trans_chelates(new) == 3
                continue
            found[kind] += 1
            assert hand(new) == -hand(c)
            if kind == "Bailar":
                assert sense == -hand(c)
                assert key[new] == mirror_key[c] != key[c]
                assert is_fac(new) == is_fac(c)
                assert move(new, face_turn(axis, -sense)) == c
                again = move(new, face_turn(axis, sense))
                assert trans_chelates(again) == 3
            change = ("fac" if is_fac(c) else "mer",
                      "fac" if is_fac(new) else "mer")
            outcome[kind][change] += 1
            routes.append((index[c], index[new], kind, change))
    assert found["Bailar"] == 1 and found["Ray-Dutt"] == 3
assert outcome["Ray-Dutt"][("fac", "fac")] == 0
assert outcome["Ray-Dutt"][("mer", "mer")] == \
    2 * outcome["Ray-Dutt"][("mer", "fac")]

print("all-cis chelate pairings:", len(pairings))
print("labelled arrangements:", len(configs))
for k in sorted(labels, key=labels.get):
    print(f"arrangements of {labels[k]}: {orbit_sizes[k]}")
for kind in outcome:
    for change in product(("fac", "mer"), repeat=2):
        print(f"{kind} routes {change[0]} to {change[1]}:",
              outcome[kind][change])

# Continuous twist with fixed metal-donor distance and fixed 90 degree bite
R = 0.20  # nm, rough Mn-O distance


def twisted(turn_deg):
    """Upper donors 0,1,2 turn; lower donors 3,4,5 keep their azimuth."""
    cosd = np.cos(np.radians(60 - turn_deg))
    h = R * np.sqrt(cosd / (1 + cosd))
    r = np.sqrt(R**2 - h**2)
    up = np.radians(120 * np.arange(3) + turn_deg)
    low = np.radians(120 * np.arange(3) + 60)
    pts = np.vstack([np.c_[r * np.cos(up), r * np.sin(up), np.full(3, h)],
                     np.c_[r * np.cos(low), r * np.sin(low), np.full(3, -h)]])
    return pts, h, r


path_chelates = [(0, 3), (1, 4), (2, 5)]
print(f"Mn-O distance (rough): {R:.2f} nm")
for turn in (0, 30, 60, 90, 120):
    pts, h, r = twisted(turn)
    delta = 60 - turn
    volumes = skew_volumes(path_chelates, pts)
    assert np.allclose(volumes, 6 * h * r**2 * np.sin(np.radians(delta)),
                       atol=1e-14)
    bites = [np.linalg.norm(pts[a] - pts[b]) for a, b in path_chelates]
    assert np.allclose(bites, R * np.sqrt(2), atol=1e-13)
    shown = volumes.mean() * 1e3
    shown = 0.0 if abs(shown) < 1e-9 else shown
    print(f"delta {delta:4d} deg: h {h:.4f} nm, r {r:.4f} nm, "
          f"V {shown:.2f}e-3 nm^3")
start, end = twisted(0)[0], twisted(120)[0]
assert np.allclose(end[:3], start[[1, 2, 0]])
assert np.allclose(end[3:], start[3:])
print(f"bite distance along path: {np.mean(bites):.4f} nm")

# Mirror planes of the labelled prism that contain the axis
prism = twisted(60)[0]
prism_mirrors = {"fac": set(), "mer": set()}
for a_up in product([True, False], repeat=3):
    # at this turn, upper donor k stands directly above lower donor k+3
    a_points = np.array([prism[k if up else k + 3]
                         for k, up in enumerate(a_up)])
    b_points = np.array([prism[k + 3 if up else k]
                         for k, up in enumerate(a_up)])
    count = 0
    for k in range(3):
        radial = prism[k] * [1, 1, 0]
        normal = np.cross([0, 0, 1], radial / np.linalg.norm(radial))
        reflect = np.eye(3) - 2 * np.outer(normal, normal)
        count += all(
            all(np.min(np.linalg.norm(group - reflect @ p, axis=1)) < 1e-10
                for p in group) for group in (a_points, b_points))
    prism_mirrors["fac" if sum(a_up) in (0, 3) else "mer"].add(count)
assert prism_mirrors == {"fac": {3}, "mer": {1}}
for name, counts in prism_mirrors.items():
    print(f"vertical mirrors of {name} prism:", *counts)

# Rates in a heated precursor line; barriers are chosen model inputs
T, t_line, t_early = 420.0, 10e-3, 0.1e-3
barrier_B, barrier_R = 0.80, 1.00  # eV
kT = const.k * T / const.e


def eyring(barrier, temperature):
    return const.k * temperature / const.h * np.exp(
        -barrier * const.e / (const.k * temperature))


k_B, k_R = eyring(barrier_B, T), eyring(barrier_R, T)


def generator(rate_B, rate_R, uphill=1.0):
    """Rate matrix; uphill multiplies every mer-to-fac step."""
    matrix = np.zeros((64, 64))
    for old, new, kind, change in routes:
        rate = rate_B if kind == "Bailar" else rate_R
        if change == ("mer", "fac"):
            rate *= uphill
        matrix[new, old] += rate
        matrix[old, old] -= rate
    return matrix


fac_mask = np.array([is_fac(c) for c in configs], float)
hands = np.array([hand(c) for c in configs], float)
initial = np.zeros(64)
initial[next(i for i in range(64) if fac_mask[i] and hands[i] == 1)] = 1
early = expm(generator(k_B, k_R) * t_early) @ initial
late = expm(generator(k_B, k_R) * t_line) @ initial
bailar_only = expm(generator(k_B, 0) * t_line) @ initial
excess, fac_late = hands @ early, fac_mask @ late
assert np.isclose(excess, np.exp(-2 * (k_B + 3 * k_R) * t_early), atol=1e-9)
assert np.isclose(fac_late, 0.25 + 0.75 * np.exp(-4 * k_R * t_line),
                  atol=1e-9)
assert np.isclose(fac_mask @ bailar_only, 1, atol=1e-9)
assert abs(hands @ bailar_only) < 1e-6

print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print(f"barriers: Bailar {barrier_B:.2f} eV, Ray-Dutt {barrier_R:.2f} eV")
print(f"rate per route: k_B {k_B:.4g} 1/s, k_R {k_R:.4g} 1/s")
print(f"decay time of Delta excess: {1e3 / (2 * (k_B + 3 * k_R)):.4f} ms")
print(f"relaxation time of fac fraction: {1e3 / (4 * k_R):.2f} ms")
print(f"Delta excess after {t_early * 1e3:.1f} ms: {excess:.4f}")
print(f"fac fraction after {t_line * 1e3:.0f} ms: {fac_late:.4f}")
print(f"same, Bailar route only: {fac_mask @ bailar_only:.4f}")
print(f"Bailar rate at 300 K: {eyring(barrier_B, 300.0):.3g} 1/s")

# Sizes of neglected effects
long_bond, short_bond = 0.21, 0.19  # nm, rough Jahn-Teller elongation
stretched = SITES * np.array([short_bond, short_bond, long_bond])
jt_volumes = []
for c in configs:
    assert hand(c, stretched) == hand(c)
    jt_volumes.extend(abs(skew_volumes(c, stretched)))
print(f"Jahn-Teller bonds (rough): {short_bond:.2f}, {long_bond:.2f} nm")
print(f"|V| with elongation: {min(jt_volumes) * 1e3:.2f} to "
      f"{max(jt_volumes) * 1e3:.2f}e-3 nm^3")

gap = 0.03  # eV, fac above mer
weight = np.exp(-gap / kT)
fac_gap = fac_mask @ expm(generator(k_B, k_R, weight) * t_line) @ initial
fac_equilibrium = weight / (weight + 3)
predicted = fac_equilibrium + (1 - fac_equilibrium) * np.exp(
    -(3 + weight) * k_R * t_line)
assert np.isclose(fac_gap, predicted, atol=1e-9)
print(f"fac above mer by {gap:.2f} eV: fac fraction {fac_gap:.4f}")
print(f"its equilibrium fac fraction: {fac_equilibrium:.4f} (else 0.25)")

barrier_error = 0.05  # eV
print(f"rate factor for {barrier_error:.2f} eV barrier error: "
      f"{np.exp(barrier_error / kT):.2f}")
wavenumber = 100.0  # 1/cm, rough size of the imaginary twist frequency
quantum = const.h * const.c * wavenumber * 100 / (const.k * T)
print(f"Wigner tunnelling factor at {wavenumber:.0f} 1/cm: "
      f"{1 + quantum**2 / 24:.4f}")
barrier_open = 1.20  # eV, opening of one Mn-O bond, six bonds available
opened = 1 - np.exp(-6 * eyring(barrier_open, T) * t_line)
equal_barrier = barrier_R + kT * np.log(2)
assert np.isclose(6 * eyring(equal_barrier, T), 3 * k_R)
print(f"arm opening at {barrier_open:.2f} eV: probability {opened:.2e}")
print(f"opening barrier matching fac loss: {equal_barrier:.3f} eV")

print("OK")
```

Printed output:

```
all-cis chelate pairings: 8
labelled arrangements: 64
arrangements of fac-Delta: 8
arrangements of fac-Lambda: 8
arrangements of mer-Delta: 24
arrangements of mer-Lambda: 24
Bailar routes fac to fac: 16
Bailar routes fac to mer: 0
Bailar routes mer to fac: 0
Bailar routes mer to mer: 48
Ray-Dutt routes fac to fac: 0
Ray-Dutt routes fac to mer: 48
Ray-Dutt routes mer to fac: 48
Ray-Dutt routes mer to mer: 96
Mn-O distance (rough): 0.20 nm
delta   60 deg: h 0.1155 nm, r 0.1633 nm, V 16.00e-3 nm^3
delta   30 deg: h 0.1363 nm, r 0.1464 nm, V 8.76e-3 nm^3
delta    0 deg: h 0.1414 nm, r 0.1414 nm, V 0.00e-3 nm^3
delta  -30 deg: h 0.1363 nm, r 0.1464 nm, V -8.76e-3 nm^3
delta  -60 deg: h 0.1155 nm, r 0.1633 nm, V -16.00e-3 nm^3
bite distance along path: 0.2828 nm
vertical mirrors of fac prism: 3
vertical mirrors of mer prism: 1
temperature: 420 K, kT: 0.03619 eV
barriers: Bailar 0.80 eV, Ray-Dutt 1.00 eV
rate per route: k_B 2200 1/s, k_R 8.762 1/s
decay time of Delta excess: 0.2246 ms
relaxation time of fac fraction: 28.53 ms
Delta excess after 0.1 ms: 0.6406
fac fraction after 10 ms: 0.7783
same, Bailar route only: 1.0000
Bailar rate at 300 K: 0.227 1/s
Jahn-Teller bonds (rough): 0.19, 0.21 nm
|V| with elongation: 15.16 to 15.16e-3 nm^3
fac above mer by 0.03 eV: fac fraction 0.7730
its equilibrium fac fraction: 0.1270 (else 0.25)
rate factor for 0.05 eV barrier error: 3.98
Wigner tunnelling factor at 100 1/cm: 1.0049
arm opening at 1.20 eV: probability 2.09e-03
opening barrier matching fac loss: 1.025 eV
OK
```
